# Quaternion diagonalisation of a time-reversal symmetric Fock matrix: a numerical check

```python
"""
Result under test: a Fock matrix that commutes with time reversal K = -i sigma_y K0
is a quaternion Hermitian n x n matrix. Its quaternion array needs half the storage of
the complex 2n x 2n form, and the Householder reduction and back-transformation need half
the leading real multiplications when every product is written out by components.

Symbols: n = number of real spatial functions; d = number of real components of the
algebra (2 complex, 4 quaternion). A matrix over the algebra is a real array (d, n, m).
Quaternion units: 1, i = i*sigma_z, j = i*sigma_y, k = i*sigma_x.
Complex picture: [[A, B], [-B*, A*]], A = q0 + i q1, B = q2 + i q3 (all alpha, all beta).
Hartree atomic units throughout.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, scf

rng = np.random.default_rng(7)

# Sign of (unit a)(unit b); the resulting unit has index a XOR b.
SIGN = [[1, 1, 1, 1], [1, -1, 1, -1], [1, -1, -1, 1], [1, 1, -1, -1]]


def product(x, y):
    """Matrix product over the complex (d=2) or quaternion (d=4) algebra."""
    d = len(x)
    out = np.zeros((d, x.shape[1], y.shape[2]), dtype=x.dtype)
    for a in range(d):
        for b in range(d):
            term = x[a] @ y[b]
            if SIGN[a][b] > 0:
                out[a ^ b] = out[a ^ b] + term
            else:
                out[a ^ b] = out[a ^ b] - term
    return out


def dagger(x):
    """Conjugate transpose over the algebra."""
    out = -x.transpose(0, 2, 1)
    out[0] = x[0].T
    return out


def tridiagonalise(matrix):
    """Householder reduction; returns real diagonal, subdiagonal links, reflectors."""
    q = matrix.copy()
    d, n = q.shape[:2]
    links = np.zeros((d, n - 1))
    reflectors = []
    for k in range(n - 2):
        x = q[:, k + 1:, k:k + 1].copy()
        norm = math.sqrt(float(np.sum(x * x)))
        if norm == 0.0:
            continue
        first = math.sqrt(float(np.sum(x[:, 0] * x[:, 0])))
        v = x.copy()
        if first > 0.0:
            v[:, 0, 0] = x[:, 0, 0] * (1.0 + norm / first)
            links[:, k] = [-float(c) * norm / first for c in x[:, 0, 0]]
        else:
            v[0, 0, 0] = v[0, 0, 0] + norm
            links[0, k] = -norm
        tau = 1.0 / (norm * (norm + first))
        block = q[:, k + 1:, k + 1:]
        p = tau * product(block, v)
        kappa = 0.5 * tau * float(product(dagger(v), p)[0, 0, 0])
        w = p - kappa * v
        outer = product(v, dagger(w))
        q[:, k + 1:, k + 1:] = block - outer - dagger(outer)
        reflectors.append((k + 1, tau, v))
    links[:, n - 2] = [float(c) for c in q[:, n - 1, n - 2]]
    diagonal = np.array([float(q[0, k, k]) for k in range(n)])
    return diagonal, links, reflectors


def back_transform(reflectors, start):
    """Apply the product of all reflectors to the columns of start."""
    vectors = start.copy()
    for row, tau, v in reversed(reflectors):
        block = vectors[:, row:, :]
        vectors[:, row:, :] = block - product(v, tau * product(dagger(v), block))
    return vectors


def eigensystem(matrix):
    """Real eigenvalues and eigenvector columns over the algebra."""
    d, n = matrix.shape[:2]
    diagonal, links, reflectors = tridiagonalise(matrix)
    sizes = np.sqrt((links ** 2).sum(axis=0))
    values, z = eigh_tridiagonal(diagonal, sizes, lapack_driver='stev')
    start = np.zeros((d, n, n))
    phase = np.zeros((d, 1, 1))
    phase[0] = 1.0
    for k in range(n):
        start[:, k, :] = phase[:, 0] * z[k]
        if k < n - 1 and sizes[k] > 0.0:
            phase = product(links[:, k].reshape(d, 1, 1), phase) / sizes[k]
    return values, back_transform(reflectors, start)


def to_complex(q):
    a, b = q[0] + 1j * q[1], q[2] + 1j * q[3]
    return np.block([[a, b], [-b.conj(), a.conj()]])


def time_reversal_matrix(n):
    return np.kron(np.array([[0.0, -1.0], [1.0, 0.0]]), np.eye(n))


def reversal_violation(f):
    u = time_reversal_matrix(len(f) // 2)
    return np.abs(u @ f.conj() @ u.T - f).max()


# ---- the quaternion product represents the complex matrix product ----
qa, qb = rng.normal(size=(2, 4, 5, 5))
assert np.allclose(to_complex(product(qa, qb)), to_complex(qa) @ to_complex(qb), atol=1e-12)
assert np.allclose(to_complex(dagger(qa)), to_complex(qa).conj().T)

# ---- number of independent real parameters, from the rank of random samples ----
small = 3
u_small = time_reversal_matrix(small)
plain, symmetric = [], []
for _ in range(60):
    m = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
    m = m + m.conj().T
    s = m + u_small @ m.conj() @ u_small.T
    plain.append(np.r_[m.real.ravel(), m.imag.ravel()])
    symmetric.append(np.r_[s.real.ravel(), s.imag.ravel()])
rank_plain = np.linalg.matrix_rank(np.array(plain))
rank_symmetric = np.linalg.matrix_rank(np.array(symmetric))
assert rank_plain == 4 * small ** 2
assert rank_symmetric == 2 * small ** 2 - small


# ---- real multiplications on array elements, tallied by the number type ----
# A few scalar products per reduction step are done on plain floats and are not tallied.
class Counted(float):
    tally = 0

    def __mul__(self, other):
        Counted.tally += 1
        return Counted(float.__mul__(self, other))
    __rmul__ = __mul__

    def __add__(self, other):
        return Counted(float.__add__(self, other))
    __radd__ = __add__

    def __sub__(self, other):
        return Counted(float.__sub__(self, other))

    def __rsub__(self, other):
        return Counted(float.__rsub__(self, other))

    def __neg__(self):
        return Counted(float.__neg__(self))


to_counted = np.frompyfunc(Counted, 1, 1)


def count_multiplications(d, size):
    """Tally for (reduction, back-transformation) of a random Hermitian matrix."""
    x = rng.normal(size=(d, size, size))
    matrix = to_counted(x + dagger(x))
    start = to_counted(rng.normal(size=(d, size, size)))
    Counted.tally = 0
    reflectors = tridiagonalise(matrix)[2]
    reduction = Counted.tally
    Counted.tally = 0
    back_transform(reflectors, start)
    return np.array([reduction, Counted.tally])


sizes_n = [4, 5, 6, 7]
third_q = np.diff([count_multiplications(4, s) for s in sizes_n], 3, axis=0)[0]
third_c = np.diff([count_multiplications(2, 2 * s) for s in sizes_n], 3, axis=0)[0]
# A cubic c3*n^3 + ... has third difference 6*c3.
assert np.allclose(third_q / 6, [32 / 3, 16])
assert np.allclose(third_c / 6, [64 / 3, 32])
count_n = 20
count_q = count_multiplications(4, count_n)
count_c = count_multiplications(2, 2 * count_n)

# ---- spin-orbit integrals against radial quadrature for one p Gaussian, Z = 1 ----
exponent = 0.7
probe = gto.M(atom='H 0 0 0', basis={'H': [[1, [exponent, 1.0]]]}, spin=1,
              unit='Bohr', verbose=0)
w_probe = probe.intor('int1e_spnucsp')
top = quad(lambda r: r * math.exp(-2 * exponent * r * r), 0, np.inf)[0]
bottom = quad(lambda r: r ** 4 * math.exp(-2 * exponent * r * r), 0, np.inf)[0]
inverse_cube = top / bottom
# <p_x|L_z|p_y> = -i, so the coefficient of i*sigma_z is -<1/r^3>; cyclic for x and y.
for axis, bra, ket in ((2, 0, 1), (0, 1, 2), (1, 2, 0)):
    assert abs(w_probe[axis][bra, ket] + inverse_cube) < 1e-7

# ---- HBr: Hartree-Fock with one-electron spin-orbit coupling ----
hydrogen = np.array([0.9, 1.8, 1.8])
mol = gto.M(atom=[['Br', (0.0, 0.0, 0.0)], ['H', tuple(hydrogen)]],
            unit='Bohr', basis='def2-svp', verbose=0)
n = mol.nao_nr()
pairs = mol.nelectron // 2
light_speed = 1.0 / constants.fine_structure
eri = mol.intor('int2e').reshape(n, n, n, n)
exchange_tensor = eri.transpose(0, 3, 1, 2).reshape(n * n, n * n)
spin_free = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
so_x, so_y, so_z = mol.intor('int1e_spnucsp')[:3] / (4 * light_speed ** 2)
core = np.array([spin_free, so_z, so_y, so_x])

overlap_values, overlap_vectors = np.linalg.eigh(mol.intor('int1e_ovlp'))
inv_root = (overlap_vectors / np.sqrt(overlap_values)) @ overlap_vectors.T
root = (overlap_vectors * np.sqrt(overlap_values)) @ overlap_vectors.T


def quaternion_fock(density):
    """Fock components from density components, both in the atomic basis."""
    exchange = (exchange_tensor @ density.reshape(4, -1).T).T.reshape(4, n, n)
    fock = core - exchange
    fock[0] += np.tensordot(eri, 2 * density[0], 2)
    return fock


def spin_orbital_fock(density):
    """Fock matrix for any complex 2n x 2n density, with no symmetry assumed."""
    pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
             np.array([[1, 0], [0, -1]])]
    fock = np.kron(np.eye(2), spin_free).astype(complex)
    for sigma, so in zip(pauli, (so_x, so_y, so_z)):
        fock += 1j * np.kron(sigma, so)
    total = density[:n, :n] + density[n:, n:]
    fock += np.kron(np.eye(2), np.einsum('mnkl,lk->mn', eri, total))
    for s in (slice(0, n), slice(n, 2 * n)):
        for t in (slice(0, n), slice(n, 2 * n)):
            fock[s, t] -= np.einsum('mlkn,lk->mn', eri, density[s, t])
    return fock


density = np.zeros((4, n, n))
density[0] = root @ (np.asarray(scf.hf.init_guess_by_minao(mol)) / 2) @ root
history = []
converged = False
for cycle in range(1, 81):
    fock_ao = quaternion_fock(inv_root @ density @ inv_root)
    fock = inv_root @ fock_ao @ inv_root
    residual = product(fock, density)
    residual = residual - dagger(residual)
    scf_error = np.abs(residual).max()
    if scf_error < 1e-7:
        converged = True
        break
    # Extrapolation with real weights keeps the quaternion structure.
    history = (history + [(fock, residual)])[-8:]
    m = len(history)
    gram = np.ones((m + 1, m + 1))
    gram[m, m] = 0.0
    gram[:m, :m] = [[np.sum(a[1] * b[1]) for b in history] for a in history]
    weights = np.linalg.solve(gram, np.eye(m + 1)[m])[:m]
    mixed = sum(c * item[0] for c, item in zip(weights, history))
    occupied = eigensystem(mixed)[1][:, :, :pairs]
    density = product(occupied, dagger(occupied))
assert converged

density_ao = inv_root @ density @ inv_root
energy = product(core + fock_ao, density_ao)[0].trace() + mol.energy_nuc()

# ---- the Fock matrix built without symmetry is quaternion Hermitian ----
full_density = to_complex(density_ao)
full_fock = spin_orbital_fock(full_density)
violation_closed = reversal_violation(full_fock)
assert violation_closed < 1e-9
assert np.abs(full_fock - to_complex(fock_ao)).max() < 1e-9
assert np.abs(fock_ao - dagger(fock_ao)).max() < 1e-9
component_max = np.abs(fock_ao).max(axis=(1, 2))
assert component_max.min() > 1e-3

# ---- quaternion eigenpairs against the standard complex solver ----
values, vectors = eigensystem(fock)
complex_fock = to_complex(fock)
reference = np.linalg.eigvalsh(complex_fock)
eigen_error = np.abs(np.repeat(values, 2) - reference).max()
pair_gap = np.abs(reference[1::2] - reference[::2]).max()
assert eigen_error < 1e-9 and pair_gap < 1e-9
columns = to_complex(vectors)
vector_error = np.abs(complex_fock @ columns - columns * np.tile(values, 2)).max()
unitary_error = np.abs(columns.conj().T @ columns - np.eye(2 * n)).max()
assert vector_error < 1e-9 and unitary_error < 1e-11
partner_error = np.abs(time_reversal_matrix(n) @ columns[:, :n].conj() - columns[:, n:]).max()
assert partner_error < 1e-12
# The same routine in complex arithmetic, the form it is compared with in cost.
complex_values = eigensystem(np.array([complex_fock.real, complex_fock.imag]))[0]
assert np.abs(complex_values - reference).max() < 1e-9

# ---- removing one partner of the highest pair breaks the structure ----
# The size of the violation depends on which combination within the pair is removed.
single = np.kron(np.eye(2), inv_root) @ columns[:, pairs - 1]
broken_fock = spin_orbital_fock(full_density - np.outer(single, single.conj()))
violation_open = reversal_violation(broken_fock)
assert np.abs(broken_fock - broken_fock.conj().T).max() < 1e-9
assert violation_open > 1e-2

# ---- the pi splitting comes from the spin-dependent components ----
splitting = values[pairs - 1] - values[pairs - 2]
spin_free_values = np.linalg.eigvalsh(fock[0])
spin_free_gap = spin_free_values[pairs - 1] - spin_free_values[pairs - 2]
assert splitting > 1e-3 and abs(spin_free_gap) < 1e-5
# Bromine 2p: one pair (j=1/2) lies below two nearly equal pairs (j=3/2).
assert values[3] - values[2] > 10 * (values[4] - values[3])

hartree_ev = constants.value('Hartree energy in eV')
bytes_q, bytes_c = fock.nbytes, complex_fock.nbytes
assert bytes_c == 2 * bytes_q

print(f"H-Br distance: {np.linalg.norm(hydrogen):.2f} bohr")
print(f"speed of light: {light_speed:.4f} a.u.")
print(f"spatial functions n: {n}")
print(f"occupied Kramers pairs: {pairs}")
print(f"SCF cycles: {cycle}")
print(f"SCF residual, max |FD-DF|: {scf_error:.1e} hartree")
print(f"total energy: {energy:.6f} hartree")
for name, size in zip(("1", "i (sigma_z)", "j (sigma_y)", "k (sigma_x)"), component_max):
    print(f"largest Fock element, component {name}: {size:.4f} hartree")
print(f"time-reversal violation, closed shell: {violation_closed:.1e} hartree")
print(f"time-reversal violation, one partner removed: {violation_open:.4f} hartree")
print(f"eigenvalue difference, quaternion vs complex solver: {eigen_error:.1e} hartree")
print(f"largest gap inside a Kramers pair, complex solver: {pair_gap:.1e} hartree")
print(f"eigenvector residual: {vector_error:.1e} hartree")
print(f"departure from unitarity: {unitary_error:.1e}")
print(f"Br 2p1/2 orbital energy: {values[2]:.4f} hartree")
print(f"Br 2p3/2 orbital energies: {values[3]:.4f}, {values[4]:.4f} hartree")
print(f"upper pi pair energy: {values[pairs - 1]:.6f} hartree")
print(f"lower pi pair energy: {values[pairs - 2]:.6f} hartree")
print(f"pi splitting: {splitting:.6f} hartree = {splitting * hartree_ev:.4f} eV")
print(f"pi gap from spin-free component alone: {abs(spin_free_gap):.1e} hartree")
print(f"storage, quaternion array: {bytes_q} bytes")
print(f"storage, complex array: {bytes_c} bytes")
print(f"independent reals at n={small}, Hermitian only: {rank_plain}")
print(f"independent reals at n={small}, with time reversal: {rank_symmetric}")
print(f"n^3 coefficient, reduction, quaternion: {third_q[0] / 6:.4f}")
print(f"n^3 coefficient, reduction, complex: {third_c[0] / 6:.4f}")
print(f"n^3 coefficient, back-transformation, quaternion: {third_q[1] / 6:.4f}")
print(f"n^3 coefficient, back-transformation, complex: {third_c[1] / 6:.4f}")
print(f"multiplications at n={count_n}, reduction, quaternion: {count_q[0]}")
print(f"multiplications at n={count_n}, reduction, complex: {count_c[0]}")
print(f"multiplications at n={count_n}, back-transformation, quaternion: {count_q[1]}")
print(f"multiplications at n={count_n}, back-transformation, complex: {count_c[1]}")
print(f"total ratio complex/quaternion at n={count_n}: {count_c.sum() / count_q.sum():.4f}")
print("tests ok")
```

It prints:

```
H-Br distance: 2.70 bohr
speed of light: 137.0360 a.u.
spatial functions n: 37
occupied Kramers pairs: 18
SCF cycles: 11
SCF residual, max |FD-DF|: 4.6e-08 hartree
total energy: -2572.688732 hartree
largest Fock element, component 1: 489.9024 hartree
largest Fock element, component i (sigma_z): 0.5905 hartree
largest Fock element, component j (sigma_y): 0.5905 hartree
largest Fock element, component k (sigma_x): 0.5906 hartree
time-reversal violation, closed shell: 0.0e+00 hartree
time-reversal violation, one partner removed: 0.1479 hartree
eigenvalue difference, quaternion vs complex solver: 1.1e-13 hartree
largest gap inside a Kramers pair, complex solver: 2.3e-13 hartree
eigenvector residual: 1.1e-13 hartree
departure from unitarity: 2.9e-15
Br 2p1/2 orbital energy: -59.6895 hartree
Br 2p3/2 orbital energies: -57.9429, -57.9421 hartree
upper pi pair energy: -0.421932 hartree
lower pi pair energy: -0.435073 hartree
pi splitting: 0.013142 hartree = 0.3576 eV
pi gap from spin-free component alone: 1.2e-14 hartree
storage, quaternion array: 43808 bytes
storage, complex array: 87616 bytes
independent reals at n=3, Hermitian only: 36
independent reals at n=3, with time reversal: 15
n^3 coefficient, reduction, quaternion: 10.6667
n^3 coefficient, reduction, complex: 21.3333
n^3 coefficient, back-transformation, quaternion: 16.0000
n^3 coefficient, back-transformation, complex: 32.0000
multiplications at n=20, reduction, quaternion: 84444
multiplications at n=20, reduction, complex: 172254
multiplications at n=20, back-transformation, quaternion: 122400
multiplications at n=20, back-transformation, complex: 252320
total ratio complex/quaternion at n=20: 2.0526
tests ok
```
